**Titanium nitride etch rate and its pH slope in a titrated peroxide bath**

For a rate $R=k[\mathrm{HO_2^-}]$ at fixed total peroxide $C$, the result is $R=kC/(1+10^{\mathrm{p}K_a-\mathrm{pH}})$, with logarithmic slope $1/(1+10^{\mathrm{pH}-\mathrm{p}K_a})$. Here $k$ is the rate constant and $K_a$ the acid constant of hydrogen peroxide. The program solves charge balance and mass action numerically for a bath dosed with strong base, and asserts that the rates and finite-difference slopes agree with these formulas. It also asserts the slope formulas for a parallel neutral-peroxide path and for a varying activity coefficient, the surface concentration behind a diffusion film, and the van 't Hoff shift of the p$K_a$. For 2 M peroxide at 50 °C the output shows a slope of 0.999 at pH 8, 0.932 at pH 10 and 0.500 at the p$K_a$ of 11.14. With the chosen neutral path, the slope at pH 8 drops to 0.591 and the largest slope is 0.956. The rate constants are model parameters, not measured values.

## Program and output

```python
# Result under test: TiN etch rate R = k*[HO2-] at fixed total peroxide C gives
#   R = k*C/(1 + 10**(pKa-pH)),  dlog10(R)/dpH = 1/(1 + 10**(pH-pKa)),
# so the slope tends to +1 well below pKa.
# Symbols: h = 10**(-pH); K = acid constant of H2O2; Kw = ion product of water;
# x = [HO2-] in mol/L (M); alpha = x/C; dose = strong base added in M.
# The reference side solves charge balance and mass action numerically.
import numpy as np
from scipy.constants import R as gas_constant
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# Rough material values and round model parameters
T_room, T_bath = 298.15, 323.15       # K
pKa_room, enthalpy = 11.6, 34.0e3     # -, J/mol
pKw_bath = 13.3
C = 2.0                               # M
k = 500.0                             # nm/min per M of HO2-
k0 = 0.25                             # nm/min per M of neutral H2O2
ln10 = np.log(10.0)

shift = enthalpy / (gas_constant * ln10) * (1 / T_bath - 1 / T_room)
shift_quad = quad(lambda T: -enthalpy / (gas_constant * T**2 * ln10),
                  T_room, T_bath)[0]
assert abs(shift - shift_quad) < 1e-10
pKa = pKa_room + shift
K, Kw = 10**(-pKa), 10**(-pKw_bath)


def titrate(dose, total=C):
    """Return pH and [HO2-] of a bath with a given strong-base dose."""
    def anion(p):
        return dose + 10**(-p) - Kw * 10**p

    def mass_action(p):
        return 10**(-p) * anion(p) - K * (total - anion(p))
    p = brentq(mass_action, 3.0, 15.0, xtol=1e-14)
    return p, anion(p)


def bath_at(pH, total=C):
    """Find the base dose that gives the wanted pH."""
    log_dose = brentq(lambda q: titrate(10**q, total)[0] - pH,
                      -8.0, 1.5, xtol=1e-13)
    p, x = titrate(10**log_dose, total)
    return p, x, 10**log_dose


def numeric_slope(pH, neutral=0.0, step=0.01):
    p1, x1, _ = bath_at(pH - step)
    p2, x2, _ = bath_at(pH + step)
    r1 = k * x1 + neutral * (C - x1)
    r2 = k * x2 + neutral * (C - x2)
    return np.log10(r2 / r1) / (p2 - p1)


def rate_formula(pH):
    return k * C / (1 + 10**(pKa - pH))


def slope_formula(pH):
    return 1 / (1 + 10**(pH - pKa))


print(f"total peroxide C = {C:.1f} M; bath temperature = {T_bath:.2f} K")
print(f"k = {k:.0f} nm/min/M; neutral-path k0 = {k0:.2f} nm/min/M")
print(f"pKa at {T_room:.2f} K = {pKa_room:.2f}; enthalpy = {enthalpy/1e3:.0f} kJ/mol")
print(f"pKa in bath = {pKa:.3f}; shift = {shift:.3f}; pKw in bath = {pKw_bath:.1f}")
print(f"pH without added base = {titrate(0.0)[0]:.2f}")

# Main response and slope against the titrated bath
for pH in (8.0, 9.0, 10.0, 11.0, pKa, 12.0):
    _, x, dose = bath_at(pH)
    s = numeric_slope(pH)
    assert abs(k * x / rate_formula(pH) - 1) < 1e-8
    assert abs(s - slope_formula(pH)) < 5e-5
    print(f"pH {pH:.3f}: HO2- {x:.3e} M, base {dose:.3e} M, "
          f"rate {k*x:.3f} nm/min, slope {s:.4f}")
deficit = 1 - numeric_slope(8.0)
assert abs(deficit / 10**(8.0 - pKa) - 1) < 2e-3
print(f"slope deficit at pH 8 = {deficit:.3e}; 10^(pH-pKa) = {10**(8-pKa):.3e}")
secant = np.log10(bath_at(9.0)[1] / bath_at(8.0)[1])
print(f"rate ratio pH 9 to pH 8 = {10**secant:.3f}; mean slope = {secant:.4f}")
for wanted in (0.90, 0.95, 0.99):
    distance = np.log10(wanted / (1 - wanted))
    assert abs(numeric_slope(pKa - distance) - wanted) < 5e-5
    print(f"slope {wanted:.2f} at {distance:.3f} pH units below pKa")

# Adding peroxide at fixed base dose is different from adding it at fixed pH
fixed_dose = 0.01
pa, xa = titrate(fixed_dose, C)
pb, xb = titrate(fixed_dose, 2 * C)
assert abs(pb - pa + np.log10(2)) < 0.01
assert abs(xb / xa - 1) < 0.01
assert abs(bath_at(9.0, 2 * C)[1] / bath_at(9.0)[1] - 2) < 1e-7
print(f"base fixed at {fixed_dose:.3f} M, peroxide doubled: pH {pa:.3f} to {pb:.3f}")
print(f"  rate {k*xa:.3f} to {k*xb:.3f} nm/min")

# Parallel attack by neutral peroxide
ratio = k0 / k
print(f"neutral path: k0/k = {ratio:.1e}; low-pH floor = {k0*C:.2f} nm/min")
for pH in (7.0, 8.0, 9.0, 10.0):
    _, x, _ = bath_at(pH)
    total_rate = k * x + k0 * (C - x)
    fraction = k * x / total_rate
    s = numeric_slope(pH, k0)
    assert abs(s - (fraction - x / C)) < 1e-4
    print(f"  pH {pH:.0f}: total rate {total_rate:.3f} nm/min, "
          f"HO2- share {fraction:.3f}, slope {s:.3f}")
best = minimize_scalar(lambda p: -numeric_slope(p, k0), bounds=(8.0, 11.0),
                       method="bounded", options={"xatol": 1e-4})
root = np.sqrt(ratio)
assert abs(-best.fun - (1 - root) / (1 + root)) < 1e-4
assert abs(best.x - (pKa + 0.5 * np.log10(ratio))) < 0.02
print(f"  largest slope {-best.fun:.3f} at pH {best.x:.2f}")

# Ionic strength: Davies activity coefficient, rough coefficient for the hot bath
davies_A = 0.53


def log_gamma(ionic):
    return -davies_A * (np.sqrt(ionic) / (1 + np.sqrt(ionic)) - 0.3 * ionic)


def active_bath(pH, fixed_ionic=None):
    def strength(x):
        return x + Kw * 10**pH if fixed_ionic is None else fixed_ionic

    def balance(x):
        return x * 10**(log_gamma(strength(x)) - pH) - K * (C - x)
    x = brentq(balance, 0.0, C, xtol=1e-15)
    return x, strength(x)


step = 0.01
for pH in (8.0, 9.0, 10.0):
    x, ionic = active_bath(pH)
    x1, i1 = active_bath(pH - step)
    x2, i2 = active_bath(pH + step)
    s = np.log10(x2 / x1) / (2 * step)
    gamma_slope = (log_gamma(i2) - log_gamma(i1)) / (2 * step)
    assert abs(s - (1 - x / C) * (1 - gamma_slope)) < 1e-4
    y = active_bath(pH, 0.5)[0]
    y1, y2 = active_bath(pH - step, 0.5)[0], active_bath(pH + step, 0.5)[0]
    assert abs(np.log10(y2 / y1) / (2 * step) - (1 - y / C)) < 1e-4
    print(f"activity, pH {pH:.0f}: ionic strength {ionic:.4f} M, "
          f"gamma {10**log_gamma(ionic):.3f}, slope {s:.3f}")

# Diffusion film without replenishment of HO2-
density, molar_mass = 5.4, 61.87      # g/cm3, g/mol
film, diffusivity, consumed = 5e-3, 2e-5, 2.0   # cm, cm2/s, HO2- per TiN
k_surface = k * 1e-7 / 60 * density / molar_mass / 1e-3   # cm/s
Da = consumed * k_surface * film / diffusivity
N = 50
dx = film / N
matrix, source = np.zeros((N, N)), np.zeros(N)
for i in range(N - 1):
    matrix[i, i], matrix[i, i + 1] = -2.0, 1.0
    if i > 0:
        matrix[i, i - 1] = 1.0
source[0] = -1.0
matrix[-1, -2] = diffusivity / dx
matrix[-1, -1] = -diffusivity / dx - consumed * k_surface
surface_ratio = np.linalg.solve(matrix, source)[-1]
assert abs(surface_ratio - 1 / (1 + Da)) < 1e-9
print(f"TiN density {density:.1f} g/cm3; molar mass {molar_mass:.2f} g/mol")
print(f"film {film*1e4:.0f} um; D {diffusivity:.1e} cm2/s; "
      f"HO2- per TiN {consumed:.0f}")
print(f"k_s = {k_surface:.3e} cm/s; Da = {Da:.4f}; "
      f"rate factor = {surface_ratio:.4f}")
print(f"OH-/HO2- in bath at pH 9 = {Kw*1e9/bath_at(9.0)[1]:.2e}")

# Peroxide lost between two measurements, and use of the wrong pKa
loss = 0.10
lossy = np.log10(bath_at(9.0, (1 - loss) * C)[1] / bath_at(8.0)[1])
assert abs(lossy - secant - np.log10(1 - loss)) < 1e-8
print(f"peroxide loss {100*loss:.0f}% from pH 8 to 9: mean slope = {lossy:.4f}")
wrong_rate = k * C / (1 + 10**(pKa_room - 9.0))
print(f"room-temperature pKa at pH 9: rate {wrong_rate:.3f} nm/min, "
      f"too low by factor {rate_formula(9.0)/wrong_rate:.3f}")
print("done: every assertion held")
```

Output:

```
total peroxide C = 2.0 M; bath temperature = 323.15 K
k = 500 nm/min/M; neutral-path k0 = 0.25 nm/min/M
pKa at 298.15 K = 11.60; enthalpy = 34 kJ/mol
pKa in bath = 11.139; shift = -0.461; pKw in bath = 13.3
pH without added base = 5.42
pH 8.000: HO2- 1.451e-03 M, base 1.456e-03 M, rate 0.725 nm/min, slope 0.9993
pH 9.000: HO2- 1.441e-02 M, base 1.446e-02 M, rate 7.206 nm/min, slope 0.9928
pH 10.000: HO2- 1.353e-01 M, base 1.358e-01 M, rate 67.669 nm/min, slope 0.9323
pH 11.000: HO2- 8.411e-01 M, base 8.461e-01 M, rate 420.560 nm/min, slope 0.5794
pH 11.139: HO2- 1.000e+00 M, base 1.007e+00 M, rate 500.000 nm/min, slope 0.5000
pH 12.000: HO2- 1.758e+00 M, base 1.808e+00 M, rate 878.906 nm/min, slope 0.1211
slope deficit at pH 8 = 7.253e-04; 10^(pH-pKa) = 7.258e-04
rate ratio pH 9 to pH 8 = 9.935; mean slope = 0.9972
slope 0.90 at 0.954 pH units below pKa
slope 0.95 at 1.279 pH units below pKa
slope 0.99 at 1.996 pH units below pKa
base fixed at 0.010 M, peroxide doubled: pH 8.839 to 8.537
  rate 4.983 to 4.991 nm/min
neutral path: k0/k = 5.0e-04; low-pH floor = 0.50 nm/min
  pH 7: total rate 0.573 nm/min, HO2- share 0.127, slope 0.127
  pH 8: total rate 1.225 nm/min, HO2- share 0.592, slope 0.591
  pH 9: total rate 7.702 nm/min, HO2- share 0.936, slope 0.928
  pH 10: total rate 68.135 nm/min, HO2- share 0.993, slope 0.925
  largest slope 0.956 at pH 9.49
activity, pH 8: ionic strength 0.0015 M, gamma 0.956, slope 1.021
activity, pH 9: ionic strength 0.0165 M, gamma 0.876, slope 1.050
activity, pH 10: ionic strength 0.1785 M, gamma 0.743, slope 0.966
TiN density 5.4 g/cm3; molar mass 61.87 g/mol
film 50 um; D 2.0e-05 cm2/s; HO2- per TiN 2
k_s = 7.273e-05 cm/s; Da = 0.0364; rate factor = 0.9649
OH-/HO2- in bath at pH 9 = 3.48e-03
peroxide loss 10% from pH 8 to 9: mean slope = 0.9514
room-temperature pKa at pH 9: rate 2.506 nm/min, too low by factor 2.876
done: every assertion held
```
